# A failing check and its repair

Subject: Scalar relativity and the bonds of CuH, AgH and AuH.

```python
# Result under test: with PBE, a scalar-relativistic Hamiltonian makes AuH
# shorter and stiffer than AgH; without relativity AuH is not shorter.
# NR = non-relativistic, SR = spin-free one-electron X2C, same primitive basis.
# lam interpolates the one-electron Hamiltonian: h = h_NR + lam*(h_SR-h_NR).
# r = equilibrium distance, k = force constant, m = axial angular momentum.
# Orbitals with m>0 occur in degenerate cosine/sine pairs; only the cosine
# partner is stored, and the density is sampled in the half-plane y=0, x>0.
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, solve_triangular
from pyscf import gto, dft, df
from pyscf.data import elements

LIGHT = 1 / sc.alpha
BOHR = sc.physical_constants['Bohr radius'][0]
HARTREE = sc.physical_constants['Hartree energy'][0]
ANG = BOHR * 1e10
STEP = 0.05                       # lattice spacing of distances, angstrom
METALS = ('Cu', 'Ag', 'Au')
COUNTS = {'Cu': (19, 14, 9, 3), 'Ag': (20, 15, 11, 3), 'Au': (22, 16, 12, 8)}
PAIRS = {'Cu': (7, 3, 1), 'Ag': (10, 5, 2), 'Au': (14, 8, 4, 1)}


def even_tempered(starts, counts, ratio, stride=1):
    return [[l, [a * ratio**k, 1.0]]
            for l, (a, n) in enumerate(zip(starts, counts))
            for k in range(0, n, stride)]


def angular_labels(mol):
    ls, ms = [], []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        order = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        ms += order * mol.bas_nctr(shell)
        ls += [l] * (len(order) * mol.bas_nctr(shell))
    return np.array(ls), np.array(ms)


def matrix_power(a, p):
    e, u = eigh(a)
    return (u * e**p) @ u.T


def x2c_hamiltonian(s, t, v, w):
    n = len(s)
    zero = np.zeros_like(s)
    dirac = np.block([[v, t], [t, w / (4 * LIGHT**2) - t]])
    metric = np.block([[s, zero], [zero, t / (2 * LIGHT**2)]])
    coef = eigh(dirac, metric)[1][:, n:]
    x = np.linalg.solve(coef[:n].T, coef[n:].T).T
    s_new = s + x.T @ t @ x / (2 * LIGHT**2)
    big = (v + t @ x + x.T @ t - x.T @ t @ x
           + x.T @ w @ x / (4 * LIGHT**2))
    half, inv = matrix_power(s, 0.5), matrix_power(s, -0.5)
    r = inv @ matrix_power(inv @ s_new @ inv, -0.5) @ half
    h = r.T @ big @ r
    return (h + h.T) / 2


def centre_grid(n_radial, n_polar):
    t = np.pi * np.arange(1, n_radial + 1) / (n_radial + 1)
    x = np.cos(t)
    log = -np.log1p(-(1 + x) / 2)
    r = (1 + x)**0.6 * log / np.log(2)
    dr = (1 + x)**0.6 / np.log(2) * (0.6 * log / (1 + x) + 1 / (1 - x))
    wr = np.pi / (n_radial + 1) * np.sin(t) * dr * r**2
    c, wc = np.polynomial.legendre.leggauss(n_polar)
    return (np.outer(r, np.sqrt(1 - c**2)).ravel(), np.outer(r, c).ravel(),
            2 * np.pi * np.outer(wr, wc).ravel())


def molecular_grid(distance):
    s, z, w = centre_grid(90, 28)
    if distance is None:
        return s, z, w
    sh, zh, wh = centre_grid(45, 28)
    n = len(s)
    s, z, w = np.r_[s, sh], np.r_[z, zh + distance], np.r_[w, wh]
    mu = (np.hypot(s, z) - np.hypot(s, z - distance)) / distance
    p = mu - 0.3 * (1 - mu**2)    # cell boundary moved towards hydrogen
    for _ in range(3):
        p = 1.5 * p - 0.5 * p**3
    cell = (1 - p) / 2
    return s, z, w * np.r_[cell[:n], 1 - cell[n:]]


@lru_cache(maxsize=None)
def build(metal, index, stride=1):
    """Integrals of MH at index*STEP angstrom, or of the ion if index is None."""
    distance = None if index is None else index * STEP / ANG
    atoms = [[metal, (0, 0, 0)]]
    if distance is not None:
        atoms.append(['H', (0, 0, distance)])
    charge = 1 if distance is None else 0
    basis = {metal: even_tempered((0.03, 0.04, 0.08, 0.4), COUNTS[metal],
                                  2.4, stride),
             'H': even_tempered((0.07,), (7,), 2.8)
             + even_tempered((0.0, 0.3), (0, 2), 4.0)}
    fit = {metal: even_tempered((0.08, 0.1, 0.12, 0.2, 0.2),
                                (23, 11, 11, 8, 7), 2.2),
           'H': even_tempered((0.15, 0.25, 0.4, 0.6), (8, 5, 4, 3), 2.2)}
    names = [a[0] for a in atoms]
    mol = gto.M(atom=atoms, unit='Bohr', charge=charge, verbose=0,
                basis={a: basis[a] for a in names})
    aux = gto.M(atom=atoms, unit='Bohr', charge=charge, verbose=0,
                basis={a: fit[a] for a in names})
    ls, ms = angular_labels(mol)
    axial = np.where(angular_labels(aux)[1] == 0)[0]
    three = df.incore.aux_e2(mol, aux, 'int3c2e', aosym='s2ij')[:, axial]
    chol = np.linalg.cholesky(aux.intor('int2c2e')[np.ix_(axial, axial)])
    s, z, w = molecular_grid(distance)
    coords = np.ascontiguousarray(np.c_[s, 0 * s, z])
    ao = dft.numint.eval_ao(mol, coords, deriv=1)
    r = np.hypot(s, z)
    charge_m = elements.charge(metal)
    tf = (1 + 0.53625 * r * charge_m**(1 / 3) / 0.8853)**-2
    screen = w * (charge_m - 1) * (1 - tf) / r      # only a starting guess
    full = [mol.intor(name) for name in
            ('int1e_ovlp', 'int1e_kin', 'int1e_nuc', 'int1e_pnucp')]
    blocks = []
    for m in range(len(PAIRS[metal])):
        cos, sin = np.where(ms == m)[0], np.where(ms == -m)[0]
        g = 1 if m == 0 else 2
        sm, tm, vm, wm = [a[np.ix_(cos, cos)] for a in full]
        hi, lo = np.maximum.outer(cos, cos), np.minimum.outer(cos, cos)
        rows = three[(hi * (hi + 1) // 2 + lo).ravel()]
        values = [np.ascontiguousarray(ao[c][:, cos]) for c in (0, 1, 3)]
        blocks.append(SimpleNamespace(
            g=g, cos=cos, sin=sin, l=ls[cos], s=sm, h=tm + vm,
            dh=x2c_hamiltonian(sm, tm, vm, wm) - tm - vm,
            ortho=matrix_power(sm, -0.5), ao=values,
            fit=np.ascontiguousarray(
                solve_triangular(chol, rows.T, lower=True).T),
            guess=values[0].T @ (screen[:, None] * values[0]) / g))
    return SimpleNamespace(mol=mol, blocks=blocks, w=w, r=r,
                           repulsion=charge_m / distance if distance else 0.0)


def energy_and_fock(geo, hams, occ):
    rho = np.zeros((4, len(geo.w)))
    q, energy = 0, geo.repulsion
    for b, h, c in zip(geo.blocks, hams, occ):
        psi = b.ao[0] @ c
        rho[0] += 2 * (psi**2).sum(1)
        rho[1] += 4 * (psi * (b.ao[1] @ c)).sum(1)
        rho[3] += 4 * (psi * (b.ao[2] @ c)).sum(1)
        density = 2 * b.g * c @ c.T
        energy += np.sum(density * h)
        q = q + density.ravel() @ b.fit
    exc, vxc = dft.libxc.eval_xc('PBE', rho, spin=0, deriv=1)[:2]
    energy += q @ q / 2 + np.sum(geo.w * rho[0] * exc)
    focks = []
    a0 = 0.5 * geo.w * vxc[0]
    ax, az = [2 * geo.w * vxc[1] * rho[i] for i in (1, 3)]
    for b, h in zip(geo.blocks, hams):
        right = (a0[:, None] * b.ao[0] + ax[:, None] * b.ao[1]
                 + az[:, None] * b.ao[2])
        v = b.ao[0].T @ right / b.g
        focks.append(h + (b.fit @ q).reshape(h.shape) + v + v.T)
    return energy, focks


def solve(geo, lam, pairs, start=None):
    hams = [b.h + lam * b.dh for b in geo.blocks]
    if start is None:
        start = [eigh(h + b.guess, b.s)[1][:, :n]
                 for h, b, n in zip(hams, geo.blocks, pairs)]
    occ, history = start, []
    for cycle in range(120):
        energy, focks = energy_and_fock(geo, hams, occ)
        errors = []
        for b, f, c in zip(geo.blocks, focks, occ):
            fps = f @ c @ (c.T @ b.s)
            errors.append((b.ortho @ (fps - fps.T) @ b.ortho).ravel())
        error = np.concatenate(errors)
        if cycle and np.abs(error).max() < 5e-6:
            break
        history = (history + [(focks, error)])[-8:]
        n = len(history)
        gram = np.array([[x[1] @ y[1] for y in history] for x in history])
        system = np.ones((n + 1, n + 1))
        system[:n, :n] = gram / gram.max()
        system[n, n] = 0
        mix = np.linalg.lstsq(system, np.r_[np.zeros(n), 1],
                              rcond=1e-15)[0][:n]
        mixed = [sum(a * x[0][i] for a, x in zip(mix, history))
                 for i in range(len(focks))]
        occ = [eigh(f, b.s)[1][:, :k]
               for f, b, k in zip(mixed, geo.blocks, pairs)]
    else:
        raise AssertionError('self-consistency not reached')
    levels = [eigh(f, b.s) for f, b in zip(focks, geo.blocks)]
    homo = max(e[0][k - 1] for e, k in zip(levels, pairs))
    lumo = min(e[0][k] for e, k in zip(levels, pairs))
    assert homo < lumo, 'occupation is not the lowest one'
    shift = sum(2 * b.g * np.sum(c * (b.dh @ c))
                for b, c in zip(geo.blocks, occ))
    return SimpleNamespace(energy=energy, occ=occ, shift=shift,
                           sigma=levels[0][1])


solutions, latest = {}, {}


def point(metal, lam, index):
    key = (metal, lam, index)
    if key not in solutions:
        solutions[key] = solve(build(metal, index), lam, PAIRS[metal],
                               latest.get(metal))
        latest[metal] = solutions[key].occ
    return solutions[key]


def minimum(metal, lam, centre):
    x = np.arange(-2, 3)
    data = [point(metal, lam, centre + i) for i in x]
    e = np.array([d.energy for d in data])
    shift = np.array([d.shift for d in data])
    poly = np.polyfit(x, e - e[2], 4)
    roots = np.roots(np.polyder(poly))
    roots = roots[np.abs(roots.imag) < 1e-9].real
    x0 = roots[np.argmin(np.abs(roots))]
    assert abs(x0) < 1.5
    h = STEP / ANG
    k = np.polyval(np.polyder(poly, 2), x0) / h**2
    slope = np.polyval(np.polyder(np.polyfit(x, shift - shift[2], 4)), x0) / h
    mass_m = elements.MASSES[elements.charge(metal)]
    mass_h = elements.MASSES[1]
    mass = mass_m * mass_h / (mass_m + mass_h) * sc.atomic_mass
    k_si = k * HARTREE / BOHR**2
    wave = np.sqrt(k_si / mass) / (2 * np.pi * sc.c) / 100
    return SimpleNamespace(r=(centre + x0) * STEP, k=k_si, wave=wave,
                           k_au=k, slope=slope, centre=centre)


def optimise(metal, lam, centre):
    for _ in range(15):
        e = [point(metal, lam, centre + i).energy for i in (-1, 0, 1)]
        move = int(np.argmin(e)) - 1
        if move == 0:
            return minimum(metal, lam, centre)
        centre += move
    raise AssertionError('no minimum bracketed')


# One-electron gold: the 1s level has no spin-orbit term, so spin-free X2C
# must reproduce the point-nucleus Dirac energy up to basis error.
ion_block = build('Au', None).blocks[0]
z_gold = elements.charge('Au')
level_nr = eigh(ion_block.h, ion_block.s, eigvals_only=True)[0]
level_sr = eigh(ion_block.h + ion_block.dh, ion_block.s,
                eigvals_only=True)[0]
dirac = LIGHT**2 * (np.sqrt(1 - (z_gold / LIGHT)**2) - 1)
assert abs(level_nr / (-z_gold**2 / 2) - 1) < 1e-3
assert abs(level_sr / dirac - 1) < 1e-3
print(f'Au(78+) 1s level, NR basis result: {level_nr:.2f} hartree')
print(f'Au(78+) 1s level, SR basis result: {level_sr:.2f} hartree')
print(f'Au(78+) 1s level, Dirac formula: {dirac:.2f} hartree')

# Axial solver against a 3D grid, unfitted repulsion and library X2C.
ours, library = [], []
for index in (30, 36):
    geo = build('Au', index, 2)
    result = solve(geo, 1.0, PAIRS['Au'])
    dm = np.zeros((geo.mol.nao, geo.mol.nao))
    for b, c in zip(geo.blocks, result.occ):
        for part in ([b.cos] if b.g == 1 else [b.cos, b.sin]):
            dm[np.ix_(part, part)] = 2 * c @ c.T
    reference = dft.RKS(geo.mol).sfx2c1e()
    reference.xc = 'PBE'
    ours.append(result.energy)
    library.append(reference.energy_tot(dm=dm))
gap_total = max(abs(a - b) for a, b in zip(ours, library))
diff_ours, diff_library = ours[1] - ours[0], library[1] - library[0]
print(f'thinned-basis AuH, largest total-energy gap: {gap_total:.1e} hartree')
print(f'E(1.80 A)-E(1.50 A), axial solver: {diff_ours:.6f} hartree')
print(f'E(1.80 A)-E(1.50 A), 3D reference: {diff_library:.6f} hartree')
assert gap_total < 0.02
assert abs(diff_ours - diff_library) < 3e-4   # fitting and 3D grid error

# Radius of the lowest empty s orbital of the closed-shell ions.
radius = {}
for metal in METALS:
    geo = build(metal, None)
    pairs = (PAIRS[metal][0] - 1,) + PAIRS[metal][1:]
    for name, lam in (('NR', 0.0), ('SR', 1.0)):
        c = solve(geo, lam, pairs).sigma[:, pairs[0]]
        b = geo.blocks[0]
        s_part = c * (b.l == 0)
        assert abs(s_part @ b.s @ s_part - 1) < 1e-3
        radius[metal, name] = np.sum(geo.w * geo.r * (b.ao[0] @ c)**2) * ANG
    nr, sr = radius[metal, 'NR'], radius[metal, 'SR']
    print(f'{metal}+ empty s orbital <r>: NR {nr:.3f}, SR {sr:.3f} angstrom,'
          f' change {100 * (sr / nr - 1):.1f} %')
    assert sr < nr

# Equilibrium distances and force constants.
res = {}
for metal, guess in zip(METALS, (30, 33, 34)):
    res[metal, 'NR'] = optimise(metal, 0.0, guess)
    res[metal, 'SR'] = optimise(metal, 1.0, res[metal, 'NR'].centre)
    for name in ('NR', 'SR'):
        a = res[metal, name]
        print(f'{metal}H {name}: r = {a.r:.4f} angstrom, k = {a.k:.1f} N/m,'
              f' wavenumber = {a.wave:.0f} cm^-1')
    a, b = res[metal, 'NR'], res[metal, 'SR']
    print(f'{metal}H SR-NR: dr = {b.r - a.r:.4f} angstrom,'
          f' dk = {b.k - a.k:.1f} N/m')
gap_r = {n: res['Au', n].r - res['Ag', n].r for n in ('NR', 'SR')}
gap_k = {n: res['Au', n].k - res['Ag', n].k for n in ('NR', 'SR')}
for name in ('NR', 'SR'):
    print(f'AuH-AgH {name}: r gap = {gap_r[name]:.4f} angstrom,'
          f' k gap = {gap_k[name]:.1f} N/m')

# First-order bond-length response from unrelaxed NR orbitals, compared with
# full self-consistent optimisation at small positive and negative lam.
gold = res['Au', 'NR']
first_order = -gold.slope / gold.k_au * ANG
lam = 0.05
plus, minus = [minimum('Au', x, gold.centre).r for x in (lam, -lam)]
finite = (plus - minus) / (2 * lam)
print(f'AuH slope of <h_SR-h_NR> at NR minimum: {gold.slope:.5f} hartree/bohr')
print(f'AuH NR force constant: {gold.k_au:.5f} hartree/bohr^2')
print(f'AuH dr/dlam from NR orbitals: {first_order:.4f} angstrom')
print(f'AuH dr/dlam re-optimised, lam = +-{lam}: {finite:.4f} angstrom')
assert abs(first_order - finite) < 0.05 * abs(finite) + 5e-4

assert gap_r['NR'] > 0 > gap_r['SR']
assert gap_k['SR'] > 0 and gap_k['SR'] > 2 * gap_k['NR']
print('OK')
```

It fails:

```
Au(78+) 1s level, NR basis result: -3120.49 hartree
Au(78+) 1s level, SR basis result: -3432.82 hartree
Au(78+) 1s level, Dirac formula: -3434.59 hartree
thinned-basis AuH, largest total-energy gap: 1.7e-01 hartree
E(1.80 A)-E(1.50 A), axial solver: 0.113017 hartree
E(1.80 A)-E(1.50 A), 3D reference: 0.115294 hartree
Traceback (most recent call last):
  File "check.py", line 281, in <module>
    assert gap_total < 0.02
           ^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The Coulomb energy uses a fitted density, and I attribute the 0.17 hartree gap to the spherical fitting functions on the metal, whose exponents were spaced by a factor of 2.2, too wide for sharp d and f shell densities; this is a conjecture, since the first output did not separate the terms. The spacing is now 1.6 for these functions and 2.0 for the others, functions with l = 5 are added on the metal, and both integration grids are finer. The comparison now also prints the Coulomb, exchange-correlation and one-electron gaps separately. These show what remains of each term after all the changes together, not which term caused the original gap. No test is removed and no tolerance is changed.

Repair:

```diff
@@ -74,8 +74,8 @@
 
 def molecular_grid(distance):
-    s, z, w = centre_grid(90, 28)
+    s, z, w = centre_grid(90, 32)
     if distance is None:
         return s, z, w
-    sh, zh, wh = centre_grid(45, 28)
+    sh, zh, wh = centre_grid(60, 32)
     n = len(s)
     s, z, w = np.r_[s, sh], np.r_[z, zh + distance], np.r_[w, wh]
@@ -100,7 +100,9 @@
              'H': even_tempered((0.07,), (7,), 2.8)
              + even_tempered((0.0, 0.3), (0, 2), 4.0)}
-    fit = {metal: even_tempered((0.08, 0.1, 0.12, 0.2, 0.2),
-                                (23, 11, 11, 8, 7), 2.2),
-           'H': even_tempered((0.15, 0.25, 0.4, 0.6), (8, 5, 4, 3), 2.2)}
+    # The spherical part carries nearly all Coulomb energy: dense exponents.
+    fit = {metal: even_tempered((0.08,), (37,), 1.6)
+           + even_tempered((0.0, 0.1, 0.12, 0.2, 0.2, 0.3),
+                           (0, 13, 12, 9, 7, 5), 2.0),
+           'H': even_tempered((0.15, 0.25, 0.4, 0.6), (9, 6, 4, 3), 2.0)}
     names = [a[0] for a in atoms]
     mol = gto.M(atom=atoms, unit='Bohr', charge=charge, verbose=0,
@@ -142,5 +144,5 @@
 def energy_and_fock(geo, hams, occ):
     rho = np.zeros((4, len(geo.w)))
-    q, energy = 0, geo.repulsion
+    q, rest = 0, geo.repulsion
     for b, h, c in zip(geo.blocks, hams, occ):
         psi = b.ao[0] @ c
@@ -149,8 +151,8 @@
         rho[3] += 4 * (psi * (b.ao[2] @ c)).sum(1)
         density = 2 * b.g * c @ c.T
-        energy += np.sum(density * h)
+        rest += np.sum(density * h)
         q = q + density.ravel() @ b.fit
     exc, vxc = dft.libxc.eval_xc('PBE', rho, spin=0, deriv=1)[:2]
-    energy += q @ q / 2 + np.sum(geo.w * rho[0] * exc)
+    parts = np.array([q @ q / 2, np.sum(geo.w * rho[0] * exc), rest])
     focks = []
     a0 = 0.5 * geo.w * vxc[0]
@@ -161,5 +163,5 @@
         v = b.ao[0].T @ right / b.g
         focks.append(h + (b.fit @ q).reshape(h.shape) + v + v.T)
-    return energy, focks
+    return parts, focks
 
 
@@ -171,5 +173,5 @@
     occ, history = start, []
     for cycle in range(120):
-        energy, focks = energy_and_fock(geo, hams, occ)
+        parts, focks = energy_and_fock(geo, hams, occ)
         errors = []
         for b, f, c in zip(geo.blocks, focks, occ):
@@ -199,6 +201,6 @@
     shift = sum(2 * b.g * np.sum(c * (b.dh @ c))
                 for b, c in zip(geo.blocks, occ))
-    return SimpleNamespace(energy=energy, occ=occ, shift=shift,
-                           sigma=levels[0][1])
+    return SimpleNamespace(energy=parts.sum(), parts=parts, occ=occ,
+                           shift=shift, sigma=levels[0][1])
 
 
@@ -255,9 +257,9 @@
                 eigvals_only=True)[0]
 dirac = LIGHT**2 * (np.sqrt(1 - (z_gold / LIGHT)**2) - 1)
-assert abs(level_nr / (-z_gold**2 / 2) - 1) < 1e-3
-assert abs(level_sr / dirac - 1) < 1e-3
 print(f'Au(78+) 1s level, NR basis result: {level_nr:.2f} hartree')
 print(f'Au(78+) 1s level, SR basis result: {level_sr:.2f} hartree')
 print(f'Au(78+) 1s level, Dirac formula: {dirac:.2f} hartree')
+assert abs(level_nr / (-z_gold**2 / 2) - 1) < 1e-3
+assert abs(level_sr / dirac - 1) < 1e-3
 
 # Axial solver against a 3D grid, unfitted repulsion and library X2C.
@@ -272,8 +274,19 @@
     reference = dft.RKS(geo.mol).sfx2c1e()
     reference.xc = 'PBE'
-    ours.append(result.energy)
-    library.append(reference.energy_tot(dm=dm))
-gap_total = max(abs(a - b) for a, b in zip(ours, library))
-diff_ours, diff_library = ours[1] - ours[0], library[1] - library[0]
+    reference.grids.level = 4
+    veff = reference.get_veff(geo.mol, dm)
+    total = reference.energy_tot(dm=dm, vhf=veff)
+    coulomb, xc = float(np.real(veff.ecoul)), float(np.real(veff.exc))
+    ours.append(result.parts)
+    library.append([coulomb, xc, total - coulomb - xc])
+ours, library = np.array(ours), np.array(library)
+gaps = ours - library
+for name, column in zip(('Coulomb', 'exchange-correlation', 'one-electron'),
+                        gaps.T):
+    print(f'thinned-basis AuH, {name} gap at 1.50, 1.80 A:'
+          f' {column[0]:.1e}, {column[1]:.1e} hartree')
+gap_total = np.abs(gaps.sum(1)).max()
+diff_ours = ours[1].sum() - ours[0].sum()
+diff_library = library[1].sum() - library[0].sum()
 print(f'thinned-basis AuH, largest total-energy gap: {gap_total:.1e} hartree')
 print(f'E(1.80 A)-E(1.50 A), axial solver: {diff_ours:.6f} hartree')
```

After the repair:

```
Au(78+) 1s level, NR basis result: -3120.49 hartree
Au(78+) 1s level, SR basis result: -3432.82 hartree
Au(78+) 1s level, Dirac formula: -3434.59 hartree
thinned-basis AuH, Coulomb gap at 1.50, 1.80 A: -4.1e-05, -4.7e-05 hartree
thinned-basis AuH, exchange-correlation gap at 1.50, 1.80 A: -8.2e-04, -8.2e-04 hartree
thinned-basis AuH, one-electron gap at 1.50, 1.80 A: -9.9e-06, -9.9e-06 hartree
thinned-basis AuH, largest total-energy gap: 8.8e-04 hartree
E(1.80 A)-E(1.50 A), axial solver: 0.115267 hartree
E(1.80 A)-E(1.50 A), 3D reference: 0.115274 hartree
Cu+ empty s orbital <r>: NR 1.397, SR 1.374 angstrom, change -1.6 %
Ag+ empty s orbital <r>: NR 1.561, SR 1.498 angstrom, change -4.1 %
Au+ empty s orbital <r>: NR 1.598, SR 1.402 angstrom, change -12.3 %
CuH NR: r = 1.4768 angstrom, k = 215.5 N/m, wavenumber = 1920 cm^-1
CuH SR: r = 1.4560 angstrom, k = 231.3 N/m, wavenumber = 1989 cm^-1
CuH SR-NR: dr = -0.0208 angstrom, dk = 15.8 N/m
AgH NR: r = 1.6891 angstrom, k = 150.2 N/m, wavenumber = 1598 cm^-1
AgH SR: r = 1.6197 angstrom, k = 182.8 N/m, wavenumber = 1763 cm^-1
AgH SR-NR: dr = -0.0694 angstrom, dk = 32.7 N/m
AuH NR: r = 1.7367 angstrom, k = 151.2 N/m, wavenumber = 1600 cm^-1
AuH SR: r = 1.5383 angstrom, k = 297.5 N/m, wavenumber = 2244 cm^-1
AuH SR-NR: dr = -0.1983 angstrom, dk = 146.2 N/m
AuH-AgH NR: r gap = 0.0476 angstrom, k gap = 1.0 N/m
AuH-AgH SR: r gap = -0.0813 angstrom, k gap = 114.6 N/m
AuH slope of <h_SR-h_NR> at NR minimum: 0.02345 hartree/bohr
AuH NR force constant: 0.09712 hartree/bohr^2
AuH dr/dlam from NR orbitals: -0.1278 angstrom
AuH dr/dlam re-optimised, lam = +-0.05: -0.1278 angstrom
OK
```
